# Coercive Field Versus Ramp Rate for Merz-Law Switching

## The situation

A ferroelectric capacitor is poled fully in one direction. The voltage is then reversed and raised at a steady rate until the net polarization passes through zero. The field at that moment is the coercive field. If the measurement is repeated with a faster ramp, the coercive field comes out larger, but a tenfold faster ramp raises it by only a modest fraction. What law connects the two, and what does its slope say about the material?

The answer follows from a switching rate that depends steeply on field. Let $E$ be the field opposing the initial polarization and $p$ the fraction of the film not yet switched. The Merz law gives the switching rate

$$\frac{1}{\tau(E)}=\frac{1}{\tau_0}\,e^{-E_a/E},$$

with activation field $E_a$ and limiting time $\tau_0$. The assumptions are:

- $E=rt$ with constant ramp rate $r>0$, and $p=1$ at $t=0$.
- The film is homogeneous in the sense that $E_a$ and $\tau_0$ are the same everywhere. This does not mean barrier-free reversal of the whole lattice, which has a different coercive field.
- Switched regions do not switch back, so $dp/dt=-p/\tau(E)$.

The polarization along the applied field is $P=P_s(1-2p)$. It vanishes at $p=1/2$, which defines $E_c$. Two dimensionless numbers carry the problem:

$$x=\frac{E_a}{E_c},\qquad \Lambda=\frac{E_a}{r\tau_0\ln2}.$$

The result, derived below in two ways, is that around a reference ramp $r_*$

$$E_c\simeq\frac{A}{\ln(r_\infty/r)},\qquad A\simeq E_a+2E_c(r_*),$$

when $x\gg1$. The law is approximate, and its constant $A$ is not $E_a$.

## First derivation: integrate the whole ramp

Since $dt=dE/r$, the rate equation becomes $d\ln p/dE=-e^{-E_a/E}/(r\tau_0)$. Integrating from zero field, where $\ln p=0$,

$$p(E)=\exp\!\left[-\frac{I(E)}{r\tau_0}\right],\qquad I(E)=\int_0^E e^{-E_a/E'}dE'.$$

Setting $p=1/2$ gives $I(E_c)=r\tau_0\ln2$. Substitute $u=E_a/E'$, so that $dE'=-E_a\,du/u^2$ and the limits $0,E_c$ become $\infty,x$:

$$I(E_c)=E_a\int_x^\infty\frac{e^{-u}}{u^2}du .$$

The exponential integral of order two is $E_2(x)=\int_1^\infty e^{-xt}t^{-2}dt=x\int_x^\infty e^{-u}u^{-2}du$. Therefore

$$E_c\,E_2(E_a/E_c)=r\tau_0\ln2, \tag{1}$$

which is exact within the model.

**Bounds on the coercive field.** Put $u=x+v$. Then $I(E_c)=E_ae^{-x}G(x)$ with

$$G(x)=\int_0^\infty\frac{e^{-v}}{(x+v)^2}dv,\qquad \frac{e^x}{G(x)}=\Lambda. \tag{2}$$

The weight $e^{-v}$ has unit area and mean $v=1$. Because $(x+v)^{-2}<x^{-2}$ for $v>0$, we have $G<x^{-2}$. Because $(x+v)^{-2}$ is convex, it lies above its tangent at $v=1$. The linear term of that tangent averages to zero, so $G>(x+1)^{-2}$. Equation (2) then gives

$$x^2e^x<\Lambda<(x+1)^2e^x .$$

Both outer expressions increase with $x$, so $x$ lies between the roots $x_1<x<x_0$ of the two limiting equations. For the first, the square root of $x_0^2e^{x_0}=\Lambda$, halved, is $(x_0/2)e^{x_0/2}=\sqrt\Lambda/2$. For the second, multiply by $e$ and treat $x_1+1$ in the same way. With the Lambert function defined by $We^W=z$,

$$x_0=2W\!\left(\tfrac12\sqrt\Lambda\right),\qquad x_1=2W\!\left(\tfrac12\sqrt{e\Lambda}\right)-1,$$

and $E_a/x_0<E_c<E_a/x_1$. The upper bound needs $x_1>0$, that is $\Lambda>1$.

**Slope.** The logarithm of (2) is $x-\ln G=\ln\Lambda$, and $\ln\Lambda$ falls by one when $\ln r$ rises by one. Writing $G=e^x\int_x^\infty e^{-u}u^{-2}du$ shows that $G'=G-x^{-2}$, so $1-G'/G=1/(x^2G)$. Hence

$$\frac{dx}{d\ln r}=-s(x),\qquad s=x^2G=x\,e^xE_2(x). \tag{3}$$

If $s$ were constant, $1/E_c$ would be linear in $\ln r$ and the inverse-logarithmic law would be exact. Its variation follows from

$$s'=2xG+x^2G'=s\left(1+\frac2x\right)-1 .$$

Differentiating $s=\int_0^\infty e^{-v}(1+v/x)^{-2}dv$ under the integral gives a second form,

$$s'=\int_0^\infty e^{-v}\,\frac{2v}{x^2}\left(1+\frac vx\right)^{-3}dv .$$

The last factor lies between 0 and 1 and the mean of $v$ is 1, so $0<s'<2/x^2$. Thus $s$ varies slowly at large $x$. Positivity of $s'$ in the first form also gives $s>x/(x+2)$.

For an upper bound on $s$, integrate by parts:

$$\int_0^\infty\frac{e^{-v}}{x+v}dv=\frac1x-G .$$

The tangent argument makes the left side larger than $1/(x+1)$, so $G<1/x-1/(x+1)=1/[x(x+1)]$. Together,

$$\frac{x}{x+2}<s<\frac{x}{x+1}. \tag{4}$$

**The inverse-logarithmic law.** Mark values at $r_*$ by a star. The tangent to $x$ is $x\simeq x_*-s_*\ln(r/r_*)$. Dividing $E_a$ by it, and then numerator and denominator by $s_*$,

$$E_c\simeq\frac{E_a/s_*}{x_*/s_*-\ln(r/r_*)}=\frac{A}{\ln(r_\infty/r)},\quad A=\frac{E_a}{s_*},\quad r_\infty=r_*e^{x_*/s_*}. \tag{5}$$

By (4), $1/s_*$ lies between $1+1/x_*$ and $1+2/x_*$. The upper value is the large-$x$ form: since $s'<2/x^2$, the relation $s(1+2/x)=1+s'$ gives $1/s=1+2/x$ up to terms of order $1/x^2$. Hence $A\simeq E_a+2E_{c*}$.

The error of (5) has a definite sign. From (3), $d^2x/d(\ln r)^2=s\,s'$, which lies between 0 and $2/x^2$ because $s<1$. Taylor's theorem then says that the true $x$ exceeds the tangent value by less than $[\ln(r/r_*)]^2/x_{\min}^2$, where $x_{\min}$ is the smaller of the values of $x$ at $r$ and $r_*$. For $r<r_\infty$ the law therefore overestimates $E_c$ on both sides of $r_*$. Its divergence at $r_\infty$ is an artefact of extending the tangent, since (1) has a finite solution at every ramp.

**Comparison with a power law.** The local exponent is $d\ln E_c/d\ln r=s/x$. Its derivative with respect to $\ln r$ is $(s/x)(s/x-s')$, and $s/x-s'=1-s(1+1/x)$ is positive by (4). So $\ln E_c$ is convex in $\ln r$, and the tangent power law $E_{c*}(r/r_*)^{s_*/x_*}$ underestimates $E_c$. The true curve lies between the two laws. At large $x$ the power law omits a curvature of $\ln E_c$ of about $1/x^2$. The inverse logarithm omits $s\,s'/x$, which is at most $2/x^3$.

## Second derivation: look only near the coercive field

The rate rises so steeply that most switching occurs close to $E_c$. Let $\delta=E-E_c$ and expand the exponent:

$$-\frac{E_a}{E}=-x+\frac{\delta}{w}-\frac{x\,\delta^2}{E_c^2}+\dots,\qquad w=\frac{E_c^2}{E_a}=\frac{E_c}{x}.$$

Near $E_c$, the rate grows by a factor of about $e$ when the field rises by $w$. At $|\delta|=w$ the quadratic term has size $x(1/x)^2=1/x$, so it may be dropped when $x\gg1$. The integral up to $E_c$ is then elementary:

$$I(E_c)\simeq e^{-x}\int_{-\infty}^0e^{\delta/w}d\delta=w\,e^{-x}.$$

Setting this equal to $r\tau_0\ln2$ and using $\tau(E_c)=\tau_0e^x$,

$$\tau(E_c)\ln2\simeq\frac wr . \tag{6}$$

This has a direct meaning: the polarization crosses zero when the half-switching time has fallen to the time the ramp needs to cross one field scale $w$.

With $w=E_a/x^2$, (6) reads $x^2e^x=\Lambda$, or

$$x+2\ln x=\ln\Lambda. \tag{7}$$

The term $2\ln x$ comes from $w$, which itself depends on $E_c$. Linearize it around the root $x_*$ of (7) at $r_*$, using $\ln x\simeq\ln x_*+(x-x_*)/x_*$:

$$x\left(1+\frac2{x_*}\right)\simeq\ln\Lambda-2\ln x_*+2 .$$

Now insert $x=E_a/E_c$, solve for $E_c$, and use $E_a(1+2/x_*)=E_a+2E_{c*}$:

$$E_c\simeq\frac{E_a+2E_{c*}}{\ln(r_\infty/r)},\qquad r_\infty=\frac{e^2E_a}{x_*^2\,\tau_0\ln2}.$$

This is law (5) with $s_*$ replaced by $x_*/(x_*+2)$.

The sign of the error in (6) is again known. The exponent $-E_a/E$ is concave in $E$, so its tangent lies above it and (6) overestimates the switching already done. The coercive field that solves (7) is therefore too low. Linearizing the logarithm adds an error of the opposite sign away from $r_*$, so the final law can lie on either side of the true curve. Indeed (7) is the equation for $x_0$, which gave the lower bound.

## What each derivation assumes

Both need a fully poled start, one-way switching and a uniform rate. They differ in how much of the rate law they use.

The first uses the Merz law from zero field upward. In return it is exact for any $\Lambda$ and supplies bounds. It also covers the opposite limit. For $r\tau_0\gg E_a$, $x\to0$ and $E_2(0)=\int_1^\infty t^{-2}dt=1$, so $E_c\to r\tau_0\ln2$. The rate has then saturated at $1/\tau_0$ and the coercive field is proportional to the ramp.

The second uses the rate only within a few $w$ of $E_c$. Condition (6) therefore holds for other activated laws too, with $1/w=d\ln(1/\tau)/dE$ at $E_c$, provided $w$ changes little over that interval and the rate keeps falling below it. Departures from the Merz law at much lower fields then matter little. The price is the condition $x\gg1$ and the absence of a two-sided bound from the argument itself.

Neither gives a static threshold. As $r\to0$, $\Lambda$ and $x$ grow without limit and $E_c$ falls to zero logarithmically. A film with a true threshold field would depart from the law there.

## A worked case

Take $E_a=15$ MV/cm and $\tau_0=10^{-10}$ s, with reference ramp $r_*=10^4$ MV/(cm s). Then

$$\Lambda=\frac{15}{10^4\times10^{-10}\times0.693}=2.16\times10^7,\qquad \ln\Lambda=16.89 .$$

Equation (1) gives $E_c=1.271$ MV/cm, so $x=11.81$ and $s=0.863$. Dropping $2\ln x$ from (7) would give $15/16.89=0.888$ MV/cm, 30 % below the solution of (1).

Condition (6) can be read off. The field scale is $w=1.271^2/15=0.108$ MV/cm, which the ramp crosses in 10.8 µs. The half-switching time is $13.4\times0.693=9.3$ µs. Their ratio is 0.86, which is $s$, as the exact relation $I(E_c)=s\,w\,e^{-x}$ requires.

The tangent law has $A=15/0.863=17.4$ MV/cm and $r_\infty=8.7\times10^9$ MV/(cm s). Coercive fields in MV/cm are:

| $r$, MV/(cm s) | $E_c$ | lower bound | inverse log | power law |
|---|---|---|---|---|
| $10$ | 0.837 | 0.833 | 0.844 | 0.767 |
| $10^2$ | 0.946 | 0.940 | 0.951 | 0.907 |
| $10^3$ | 1.086 | 1.077 | 1.088 | 1.074 |
| $10^4$ | 1.271 | 1.257 | 1.271 | 1.271 |
| $10^5$ | 1.524 | 1.502 | 1.528 | 1.504 |
| $10^6$ | 1.890 | 1.852 | 1.916 | 1.779 |

The $E_c$ column comes from numerical integration of the rate equation up to $p=1/2$, and it agrees with (1). Over five decades of ramp rate $E_c$ rises by a factor of 2.3. Relative to $E_c$, the inverse logarithm errs by at most 1.3 % at these ramps and the power law by 8.4 %.

**Reading the slope.** Suppose only the values at $10^3$, $10^4$ and $10^5$ MV/(cm s) are known. The outer two give

$$A=\frac{\ln 100}{1/1.0859-1/1.5241}=17.4\ \text{MV/cm}.$$

Taken as the activation field, this is 16 % too high. Since $A-2E_{c*}=E_a(1/s_*-2/x_*)$, the bounds (4) give

$$E_a\left(1-\frac1{x_*}\right)<A-2E_{c*}<E_a$$

for the true tangent slope. Here $A-2E_{c*}=14.9$ MV/cm, 1 % below the input. Equation (1) then returns $\tau_0=1.1\times10^{-10}$ s. With $A$ in place of $E_a$ it returns $1.3\times10^{-11}$ s, too short by a factor of 7.5, because the error sits in an exponent.

## Beside a real capacitor

The parameters are rough values in the regime of a 10 nm hafnium–zirconium oxide film, for which a coercive field near 1 MV/cm and $P_s$ near 20 µC/cm² are typical. The model's 1.27 MV/cm corresponds to 1.27 V. With a triangular wave of 3 MV/cm peak, $r_*$ means $f=10^4/(4\times3)=833$ Hz. Real films break several of the assumptions. Each change below is made alone, at $r_*$ unless stated.

- **Temperature.** If $E_a\propto1/T$, going from 25 to 85 °C lowers $E_a$ to 12.5 and $E_c$ to 1.07 MV/cm, a fall of 16 %. This is the largest shift found.
- **Imperfect screening.** A passive layer with thickness over permittivity of 0.01 nm gives a depolarizing field of 0.22 MV/cm in the fully poled film, for a film permittivity of 30. In a mean-field treatment it assists the first half of the switching, and the field that the applied voltage must produce in the film falls to 1.19 MV/cm. The layer also takes 3 % of the voltage, so the coercive voltage falls less, from 1.27 to about 1.22 V.
- **Non-uniform film.** A Gaussian spread of $E_a$ with 15 % standard deviation moves $E_c$ by only 1 %, to 1.26 MV/cm. It widens the field interval between 10 and 90 % switched from 0.28 to 0.53 MV/cm, so the steepness of the loop is far more sensitive to the spread than the coercive field is.
- **Growth kinetics.** If $p=\exp[-(\int dt/\tau)^2]$, $\ln2$ in (1) becomes $\sqrt{\ln2}$ and $E_c$ becomes 1.29 MV/cm.
- **Circuit and leakage.** At the fastest ramp, 100 Ω in series with a $4\times10^{-6}$ cm² capacitor takes up 0.03 MV/cm at $E_c$. At the slowest ramp, the zero-temperature Fowler–Nordheim formula for a 2 eV barrier (mass $0.2\,m_e$) gives about 0.1 µC/cm² on the way to the peak, against $2P_s=40$ µC/cm². The thermal spread of electron energies at room temperature roughly doubles this. Image-force lowering of the barrier, for an optical permittivity of 4, raises it further to about 0.7 µC/cm², which is still small. Conduction through traps, which can be larger, is not included, nor are wake-up and fatigue.

If the series resistance is negligible, the peak field sets the upper end of the usable range. Above $6.5\times10^6$ MV/(cm s), less than 99 % of the film has switched when the field reaches 3 MV/cm. The falling side of the triangle doubles the time integral of the rate, so 99 % is still switched by the end of the half-cycle up to twice that ramp, $1.3\times10^7$ MV/(cm s). Beyond it the fully poled start of the next half-cycle begins to fail. The 100 Ω series resistance considered above lowers both limits. The model's $E_c$ would reach 4 MV/cm, taken here as a rough breakdown field, at $2.5\times10^8$ MV/(cm s). That is still well below $r_\infty$, so the divergence of the tangent law lies outside the range where such a film could be measured. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
Activation field Ea = 15.0 MV/cm; tau0 = 1.0e-10 s
Ps = 20 uC/cm2; thickness = 10 nm; peak = 3.0 MV/cm
r [MV/(cm s)], f [Hz], Ec [MV/cm], x = Ea/Ec, s
  1e+01  0.833  0.8368  17.924  0.9038
  1e+02  8.33  0.9461  15.855  0.8931
  1e+03  83.3  1.0859  13.813  0.8799
  1e+04  833  1.2706  11.806  0.8632
  1e+05  8.33e+03  1.5241  9.842  0.8417
  1e+06  8.33e+04  1.8903  7.935  0.8130
r [MV/(cm s)], then in MV/cm: lower, upper, inverse-log, power law
  1e+01  0.8326  0.8372  0.8442  0.7667
  1e+02  0.9401  0.9466  0.9505  0.9073
  1e+03  1.0772  1.0867  1.0875  1.0737
  1e+04  1.2572  1.2720  1.2706  1.2706
  1e+05  1.5022  1.5269  1.5278  1.5035
  1e+06  1.8516  1.8962  1.9156  1.7792
Reference ramp = 1e+04 MV/(cm s)
Lambda at reference = 2.1640e+07; ln Lambda = 16.890
Crude Ea/ln Lambda = 0.8881 MV/cm
Coercive voltage at reference = 1.271 V
Time from zero field to Ec = 127.1 us
Merz time tau at Ec = 13.40 us
Tangent law: A = 17.377 MV/cm; r_inf = 8.701e+09 MV/(cm s)
Tangent power-law exponent = 0.0731
Largest inverse-log error = 1.34 %
Largest power-law error = 8.38 %
Three-ramp data: A = 17.393, A - 2Ec = 14.852 MV/cm
tau0 using A - 2Ec = 1.133e-10 s; using A as Ea = 1.335e-11 s
Neglected effects (at the reference ramp unless stated):
Spread of Ea 15 %: Ec = 1.2569 MV/cm
10-90 % width: one Ea 0.276, spread 0.531 MV/cm
Screening length 0.01 nm, film permittivity 30
Depolarizing field = 0.219 MV/cm; Ec = 1.1883 MV/cm
At 85 C: Ea = 12.49, Ec = 1.0721 MV/cm
Avrami exponent 2: Ec = 1.2878 MV/cm
Series 100 ohm, area 4.0e-06 cm2, fastest ramp:
  current at Ec = 74.2 A/cm2; field lost = 0.0297 MV/cm
Tunnel barrier 2.0 eV, mass 0.2 m_e, slowest ramp:
  leakage at peak = 1.08e-05 A/cm2; charge = 9.87e-02 uC/cm2
Unswitched at peak field, fastest ramp = 1.0e-13
Ramp for 99 % switched at peak field = 6.49e+06 MV/(cm s)
Ramp at which Ec = 4.0 MV/cm (breakdown) = 2.48e+08 MV/(cm s)
```
